# Vacancy-Enhanced Oxidation of Heavily n-Type Silicon: A Misleading Square Law: verification in Python

```python
"""Vacancy-enhanced oxidation of heavily n-type silicon.

Result under test:
  V(a) = (c_plus/a + 1 + c_minus*a + c_double*a^2) / (same sum at a = 1)
  R = (B/A)/(B/A)_intrinsic = 1 + gamma*(V - 1)        (Ho-Plummer)
a: exp((E_F-E_i)/kT), equal to n/n_i for Boltzmann carriers.
V: isolated vacancies in all charge states, relative to intrinsic silicon.
gamma: vacancy-assisted fraction of the intrinsic linear oxidation rate.
Energies are in eV from the valence edge, carrier densities in cm^-3,
oxide lengths in nm and oxidation times in hours.
Material and process inputs are rough typical values for silicon.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

K_EV = const.k / const.e
HBAR = const.hbar * 1e7          # erg s
MASS = const.m_e * 1e3           # g
ERG_PER_EV = const.e * 1e7
MASS_N, MASS_P = 1.1, 1.2        # density-of-states masses / electron mass
LEVEL_PLUS = 0.35                # above valence edge
DEPTH_MINUS, DEPTH_DOUBLE = 0.57, 0.12   # below conduction edge
GAMMA_0, GAMMA_E = 2.6e3, 1.10


def silicon(celsius):
    temp = celsius + 273.15
    kt = K_EV * temp
    gap = 1.17 - 4.73e-4 * temp**2 / (temp + 636.0)
    nc, nv = [2 * (m * MASS * kt * ERG_PER_EV
                   / (2 * np.pi * HBAR**2))**1.5 for m in (MASS_N, MASS_P)]
    return SimpleNamespace(
        kt=kt, gap=gap, nc=nc, nv=nv,
        ni=np.sqrt(nc * nv) * np.exp(-gap / (2 * kt)),
        ei=gap / 2 + 0.75 * kt * np.log(MASS_P / MASS_N),
        gamma=GAMMA_0 * np.exp(-GAMMA_E / kt))


def electron_density(s, donors):
    return donors / 2 + np.sqrt(donors**2 / 4 + s.ni**2)


def charge_weights(s, shift_minus=0.0, shift_double=0.0):
    e_minus = s.gap - DEPTH_MINUS + shift_minus
    e_double = s.gap - DEPTH_DOUBLE + shift_double
    return np.array([np.exp((LEVEL_PLUS - s.ei) / s.kt), 1.0,
                     np.exp((s.ei - e_minus) / s.kt),
                     np.exp((2 * s.ei - e_minus - e_double) / s.kt)])


def vacancy_ratio(a, weights):
    return weights @ np.array([1 / a, 1.0, a, a * a]) / weights.sum()


def rate_ratio(s, a, weights=None):
    w = charge_weights(s) if weights is None else weights
    return 1 + s.gamma * (vacancy_ratio(a, w) - 1)


def rate_at_doping(s, donors):
    return rate_ratio(s, electron_density(s, donors) / s.ni)


# Carriers from integrated parabolic densities of states.
def band_density(mass, eta, kt, fermi):
    pref = (2 * mass * MASS * kt * ERG_PER_EV / HBAR**2)**1.5 / (2 * np.pi**2)

    def integrand(u):
        occupation = (1 / (1 + np.exp(u * u - eta)) if fermi
                      else np.exp(eta - u * u))
        return 2 * u * u * occupation
    return pref * quad(integrand, 0, 8, epsabs=0, epsrel=1e-10)[0]


def neutral_fermi_level(s, donors, fermi, edge_drop=0.0):
    def charge(ef):
        n = band_density(MASS_N, (ef - s.gap + edge_drop) / s.kt, s.kt, fermi)
        p = band_density(MASS_P, -ef / s.kt, s.kt, fermi)
        return n - p - donors
    return brentq(charge, 0.0, s.gap + 0.4, xtol=1e-13)


# Grand-canonical enumeration of every microstate of three lattice sites.
def enumerate_vacancies(s, ef, neutral_energy=3.5):
    e_minus, e_double = s.gap - DEPTH_MINUS, s.gap - DEPTH_DOUBLE
    # vacancy count, extra electrons, energy
    site = [(0, 0, 0.0), (1, -1, neutral_energy - LEVEL_PLUS),
            (1, 0, neutral_energy), (1, 1, neutral_energy + e_minus),
            (1, 2, neutral_energy + e_minus + e_double)]
    total = vacancies = electrons = 0.0
    for state in product(site, repeat=3):
        count = sum(x[0] for x in state)
        extra = sum(x[1] for x in state)
        energy = sum(x[2] for x in state)
        weight = np.exp(-(energy - extra * ef) / s.kt)
        total += weight
        vacancies += count * weight
        electrons += extra * weight
    return vacancies / total / 3, electrons / vacancies


celsius, donors = 900.0, 3e20
s = silicon(celsius)
n = electron_density(s, donors)
a = n / s.ni
w = charge_weights(s)
V = vacancy_ratio(a, w)
R = rate_ratio(s, a)
ef_intrinsic = neutral_fermi_level(s, 0.0, False)
ef_boltz = neutral_fermi_level(s, donors, False)
assert np.isclose(ef_intrinsic, s.ei, atol=1e-9)
assert np.isclose(band_density(MASS_N, (s.ei - s.gap) / s.kt, s.kt, False),
                  s.ni, rtol=1e-8)
assert np.isclose(np.exp((ef_boltz - s.ei) / s.kt), a, rtol=1e-7)
v_intrinsic, _ = enumerate_vacancies(s, ef_intrinsic)
v_doped, mean_extra = enumerate_vacancies(s, ef_boltz)
assert np.isclose(v_doped / v_intrinsic, V, rtol=1e-6)

# Logarithmic slopes against the enumerated mean vacancy charge.
step = 1e-4
up, down = a * np.exp(step), a * np.exp(-step)
slope_v = np.log(vacancy_ratio(up, w) / vacancy_ratio(down, w)) / (2 * step)
slope_r = np.log(rate_ratio(s, up) / rate_ratio(s, down)) / (2 * step)
assert np.isclose(slope_v, mean_extra, rtol=1e-6)
assert np.isclose(slope_r, mean_extra * s.gamma * V / R, rtol=1e-6)

# Donor density that doubles the linear rate: root search and quadratic.
double_doping = brentq(lambda x: rate_at_doping(s, x) - 2, 1e17, 1e21)
constant = 1 - w.sum() * (1 + 1 / s.gamma)
a_double = (-w[2] + np.sqrt(w[2]**2 - 4 * w[3] * constant)) / (2 * w[3])
double_formula = s.ni * (a_double - 1 / a_double)
# The quadratic drops the small positive-vacancy term.
assert np.isclose(double_doping, double_formula, rtol=1e-3)

# Oxide growth: closed form against discretized diffusion and two reactions.
linear_i, parabolic = 15.0, 4000.0       # nm/h, nm^2/h
start, hours = 20.0, 2.0


def oxide_thickness(linear):
    length = parabolic / linear
    rhs = parabolic * hours + start**2 + length * start
    return (-length + np.sqrt(length**2 + 4 * rhs)) / 2


oxidant_fraction = 2e-6    # dissolved oxidant / oxidant built into oxide
diffusivity = parabolic / (2 * oxidant_fraction)
k_intrinsic = linear_i / oxidant_fraction
k_plain = (1 - s.gamma) * k_intrinsic
k_per_vacancy = s.gamma * k_intrinsic / v_intrinsic


def growth_speed(time, thickness, vacancies):
    cells = 8
    conductance = diffusivity * cells / thickness[0]
    reaction = k_plain + k_per_vacancy * vacancies
    matrix = np.zeros((cells + 1, cells + 1))
    source = np.zeros(cells + 1)
    matrix[0, 0] = source[0] = 1.0
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
    matrix[cells, cells - 1] = -conductance
    matrix[cells, cells] = conductance + reaction
    oxidant = np.linalg.solve(matrix, source)
    return [oxidant_fraction * reaction * oxidant[-1]]


x_light, x_heavy = oxide_thickness(linear_i), oxide_thickness(R * linear_i)
for vacancies, expected in ((v_intrinsic, x_light), (v_doped, x_heavy)):
    run = solve_ivp(growth_speed, (0, hours), [start], args=(vacancies,),
                    rtol=1e-8, atol=1e-8)
    assert run.success and np.isclose(run.y[0, -1], expected, rtol=1e-5)
assert 1 < (x_heavy - start) / (x_light - start) < R

# Degenerate carriers, and the conduction-edge drop that offsets them.
ef_fermi = neutral_fermi_level(s, donors, True)
a_fermi = np.exp((ef_fermi - s.ei) / s.kt)
cancel_drop = s.kt * np.log(a_fermi / a)
# Only the leading degeneracy correction is retained here.
assert np.isclose(a_fermi, a * np.exp(n / (np.sqrt(8) * s.nc)), rtol=0.02)
ef_drop = neutral_fermi_level(s, donors, True, cancel_drop)
# Minority holes respond slightly to the shifted Fermi level.
assert np.isclose(np.exp((ef_drop - s.ei) / s.kt), a, rtol=1e-3)

# Pairing estimate checked on a diamond lattice holding one donor.
binding, site_density = 1.0, 5.0e22
pair_ratio = 4 * donors / site_density * np.exp(binding / s.kt)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
sites = np.array([np.array(c) + b for c in product(range(4), repeat=3)
                  for b in basis])
sites -= 4 * np.round(sites / 4)
distance = np.linalg.norm(sites, axis=1)
near = (distance > 1e-8) & (distance < 0.45)
far = distance >= 0.45
lattice_ratio = near.sum() * np.exp(binding / s.kt) / far.sum()
dilute_ratio = 4 / len(sites) * np.exp(binding / s.kt)
# The dilute formula neglects the five excluded sites out of 512.
assert np.isclose(lattice_ratio, dilute_ratio, rtol=0.015)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", celsius, "C")
show("Donor density", donors, "cm^-3")
print(f"DOS masses n, p: {MASS_N}, {MASS_P} m_e")
show("kT", s.kt, "eV")
show("Band gap", s.gap, "eV")
show("Intrinsic level above Ev", s.ei, "eV")
print(f"Nc, Nv: {s.nc:.3e}, {s.nv:.3e} cm^-3")
show("Intrinsic density ni", s.ni, "cm^-3")
show("Electron density n", n, "cm^-3")
show("n/ni", a)
print(f"Levels +, -, =: {LEVEL_PLUS:.3f}, {s.gap-DEPTH_MINUS:.3f}, "
      f"{s.gap-DEPTH_DOUBLE:.3f} eV above Ev")
print(f"Depths of -, = below Ec: {DEPTH_MINUS}, {DEPTH_DOUBLE} eV")
print("Intrinsic weights +,0,-,=:", *[f"{x:.4f}" for x in w])
terms = w * np.array([1 / a, 1, a, a * a])
print("Doped weights +,0,-,=:", *[f"{x:.5g}" for x in terms])
print(f"Weight sums intrinsic, doped: {w.sum():.4f}, {terms.sum():.2f}")
print("Doped fractions +,0,-,=:", *[f"{x:.3g}" for x in terms / terms.sum()])
show("Vacancy enhancement V", V)
show("Mean extra electrons per vacancy", mean_extra)
print(f"Gamma prefactor, energy: {GAMMA_0:g}, {GAMMA_E:.2f} eV")
show("Gamma", s.gamma)
show("Temperature where gamma = 1",
     GAMMA_E / (K_EV * np.log(GAMMA_0)) - 273.15, "C")
show("Linear-rate enhancement R", R)
show("Slope d ln R / d ln a", slope_r)
show("Donor density for R = 2", double_doping, "cm^-3")
print(f"Linear rate light, heavy: {linear_i:.1f}, {R*linear_i:.1f} nm/h")
show("Parabolic constant B", parabolic, "nm^2/h")
print(f"A light, heavy: {parabolic/linear_i:.1f}, "
      f"{parabolic/(R*linear_i):.2f} nm")
print(f"Starting oxide, time: {start:.1f} nm, {hours:.1f} h")
print(f"Final oxide light, heavy: {x_light:.2f}, {x_heavy:.2f} nm")
show("Ratio of grown oxide", (x_heavy - start) / (x_light - start))
for density in (1e19, 3e19, 1e20, 3e20):
    value = electron_density(s, density) / s.ni
    print(f"N={density:.0e} cm^-3: n/ni={value:.3f}, "
          f"V={vacancy_ratio(value,w):.3f}, R={rate_ratio(s,value):.3f}")
for temperature in (900, 1000, 1100):
    hot = silicon(temperature)
    value = electron_density(hot, donors) / hot.ni
    hot_v = vacancy_ratio(value, charge_weights(hot))
    print(f"T={temperature} C: n/ni={value:.2f}, V={hot_v:.2f}, "
          f"gamma={hot.gamma:.4f}, R={rate_ratio(hot,value):.2f}")
show("Fermi-statistics activity a", a_fermi)
show("R with Fermi statistics, same gamma", rate_ratio(s, a_fermi))
show("Conduction-edge drop cancelling this at fixed vacancy levels", 1000 * cancel_drop, "meV")
show("R at half activation", rate_at_doping(s, donors / 2))
show("R at 1.5 times donor pile-up if fully active", rate_at_doping(s, 1.5 * donors))
show("R with doped vacancies halved", 1 + s.gamma * (V / 2 - 1))
for name, shifts in (("-", (0.05, 0.0)), ("=", (0.0, 0.05))):
    low = rate_ratio(s, a, charge_weights(s, *shifts))
    high = rate_ratio(s, a, charge_weights(s, *[-x for x in shifts]))
    print(f"R, level {name} raised/lowered 0.05 eV: {low:.2f}, {high:.2f}")
print(f"Pair binding, site density: {binding:.1f} eV, {site_density:.1e} cm^-3")
show("Bound pairs per isolated vacancy", pair_ratio, digits=3)
oxide_si_density = 2.2e22
consumed = (x_heavy - start) * oxide_si_density / site_density
show("Silicon consumed, heavy doping", consumed, "nm")
donor_diffusivity = 4e-14
show("Rough donor diffusivity", donor_diffusivity, "cm^2/s")
show("Donor diffusion length sqrt(Dt)",
     np.sqrt(donor_diffusivity * hours * 3600) * 1e7, "nm")
print("PASS")
```

Printed output:

```
Temperature: 900 C
Donor density: 3e+20 cm^-3
DOS masses n, p: 1.1, 1.2 m_e
kT: 0.1011 eV
Band gap: 0.8102 eV
Intrinsic level above Ev: 0.4117 eV
Nc, Nv: 2.239e+20, 2.551e+20 cm^-3
Intrinsic density ni: 4.346e+18 cm^-3
Electron density n: 3.001e+20 cm^-3
n/ni: 69.04
Levels +, -, =: 0.350, 0.240, 0.690 eV above Ev
Depths of -, = below Ec: 0.57, 0.12 eV
Intrinsic weights +,0,-,=: 0.5433 1.0000 5.4551 0.3471
Doped weights +,0,-,=: 0.0078691 1 376.61 1654.3
Weight sums intrinsic, doped: 7.3454, 2031.87
Doped fractions +,0,-,=: 3.87e-06 0.000492 0.185 0.814
Vacancy enhancement V: 276.6
Mean extra electrons per vacancy: 1.814
Gamma prefactor, energy: 2600, 1.10 eV
Gamma: 0.04892
Temperature where gamma = 1: 1350 C
Linear-rate enhancement R: 14.48
Slope d ln R / d ln a: 1.695
Donor density for R = 2: 6.395e+19 cm^-3
Linear rate light, heavy: 15.0, 217.2 nm/h
Parabolic constant B: 4000 nm^2/h
A light, heavy: 266.7, 18.41 nm
Starting oxide, time: 20.0 nm, 2.0 h
Final oxide light, heavy: 44.18, 84.88 nm
Ratio of grown oxide: 2.683
N=1e+19 cm^-3: n/ni=2.675, V=2.488, R=1.073
N=3e+19 cm^-3: n/ni=7.044, V=7.723, R=1.329
N=1e+20 cm^-3: n/ni=23.051, V=42.366, R=3.023
N=3e+20 cm^-3: n/ni=69.038, V=276.618, R=14.482
T=900 C: n/ni=69.04, V=276.62, gamma=0.0489, R=14.48
T=1000 C: n/ni=36.87, V=120.90, gamma=0.1150, R=14.79
T=1100 C: n/ni=21.36, V=58.47, gamma=0.2386, R=14.71
Fermi-statistics activity a: 109.9
R with Fermi statistics, same gamma: 32.88
Conduction-edge drop cancelling this at fixed vacancy levels: 47.03 meV
R at half activation: 4.97
R at 1.5 times donor pile-up if fully active: 29.5
R with doped vacancies halved: 7.716
R, level - raised/lowered 0.05 eV: 12.88, 15.69
R, level = raised/lowered 0.05 eV: 10.36, 20.93
Pair binding, site density: 1.0 eV, 5.0e+22 cm^-3
Bound pairs per isolated vacancy: 474
Silicon consumed, heavy doping: 28.55 nm
Rough donor diffusivity: 4e-14 cm^2/s
Donor diffusion length sqrt(Dt): 169.7 nm
PASS
```
